# Stretch Splitting of a Tetrahedral SiH2 Group from Wilson's G Matrix: verification in Python

```python
"""Stretch splitting of a tetrahedral SiH2 group from Wilson's G matrix.

Result under test: for equal, uncoupled Si-H force constants f,
  lambda_sym  = f * (1/mH + (1 + cos(angle))/mSi)
  lambda_anti = f * (1/mH + (1 - cos(angle))/mSi),
with lambda = (2 pi c wavenumber)^2. At the tetrahedral angle and 2100 cm^-1
the antisymmetric stretch is about 24 cm^-1 above the symmetric one.
f_cross is the bond-bond constant in V = f(d1^2+d2^2)/2 + f_cross*d1*d2.
Masses are in u, force constants in N/m, lengths in angstrom.
The formulas are compared with Cartesian normal modes and a quantum model.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf, mp
from pyscf.data import elements

U = const.atomic_mass
TO_CM = 1 / (2 * np.pi * const.c * 100 * np.sqrt(U))
ELECTRON = const.value("electron mass in u")
M_H = const.value("proton mass in u") + ELECTRON
M_D = const.value("deuteron mass in u") + ELECTRON
M_SI = float(elements.MASSES[14])
TETRA = np.arccos(-1 / 3)
NU_REF = 2100.0          # rough typical symmetric stretch, cm^-1
R_H, R_BACK = 1.48, 2.35  # rough bond lengths, angstrom


def wilson(angle, f, m_h=M_H, m_si=M_SI, f_cross=0.0):
    """Symmetric and antisymmetric wavenumbers from the stretch block."""
    g_s = 1 / m_h + (1 + np.cos(angle)) / m_si
    g_a = 1 / m_h + (1 - np.cos(angle)) / m_si
    return (TO_CM * np.sqrt((f + f_cross) * g_s),
            TO_CM * np.sqrt((f - f_cross) * g_a))


def cartesian_modes(angle, f, m_h=M_H, m_si=M_SI, f_cross=0.0,
                    k_bend=0.0, k_back=0.0):
    """Symmetric, antisymmetric and next lower wavenumber from a Hessian.

    If k_back is nonzero, two fixed lattice atoms are bonded to Si.
    """
    s, c = np.sin(angle / 2), np.cos(angle / 2)
    e1, e2 = np.array([s, 0, c]), np.array([-s, 0, c])
    x0 = np.concatenate([np.zeros(3), R_H * e1, R_H * e2])
    st, ct = np.sin(TETRA / 2), np.cos(TETRA / 2)
    back = R_BACK * np.array([[0, st, -ct], [0, -st, -ct]])

    def internals(x):
        ends = x[3:].reshape(2, 3)
        if k_back:
            ends = np.vstack([ends, back])
        bonds = ends - x[:3]
        length = np.sqrt((bonds**2).sum(axis=1))
        unit = bonds / length[:, None]
        i, j = np.triu_indices(len(length), 1)
        return length, np.arccos((unit[i] * unit[j]).sum(axis=1))

    len0, ang0 = internals(x0)
    i0, j0 = np.triu_indices(len(len0), 1)
    arm = len0[i0] * len0[j0]

    def energy(x):
        length, ang = internals(x)
        d = length - len0
        return (0.5 * f * (d[0]**2 + d[1]**2) + f_cross * d[0] * d[1]
                + 0.5 * k_back * np.sum(d[2:]**2)
                + 0.5 * k_bend * np.sum(arm * (ang - ang0)**2))

    h = 3e-4
    step = h * np.eye(9)
    hess = np.zeros((9, 9))
    for i in range(9):
        for j in range(i + 1):
            a, b = step[i], step[j]
            hess[i, j] = hess[j, i] = (
                energy(x0 + a + b) - energy(x0 + a - b)
                - energy(x0 - a + b) + energy(x0 - a - b)) / (4 * h * h)
    root_m = np.sqrt(np.repeat([m_si, m_h, m_h], 3))
    lam, vec = np.linalg.eigh(hess / np.outer(root_m, root_m))
    nu = TO_CM * np.sqrt(np.maximum(lam, 0))
    found = {}
    for k in (7, 8):
        u = vec[:, k] / root_m
        d1, d2 = (u[3:6] - u[:3]) @ e1, (u[6:] - u[:3]) @ e2
        found["sym" if d1 * d2 > 0 else "anti"] = nu[k]
    assert len(found) == 2
    return found["sym"], found["anti"], nu[6]


# Force constant that puts the symmetric stretch at the reference value
g_sym = 1 / M_H + (1 + np.cos(TETRA)) / M_SI
g_anti = 1 / M_H + (1 - np.cos(TETRA)) / M_SI
g_diag, g_off = 1 / M_H + 1 / M_SI, np.cos(TETRA) / M_SI
force = (NU_REF / TO_CM)**2 / g_sym
nu_s, nu_a = wilson(TETRA, force)
split = nu_a - nu_s
first_order = NU_REF * abs(g_off) / g_diag

# Formula against Cartesian modes: angles, masses, bond-bond constant
cases = [dict(angle=np.radians(a)) for a in (80, 92, 120)]
cases += [dict(angle=TETRA), dict(angle=TETRA, m_h=M_D),
          dict(angle=TETRA, m_si=100 * M_SI),
          dict(angle=TETRA, f_cross=0.02 * force)]
worst = 0.0
for case in cases:
    numeric = cartesian_modes(f=force, **case)[:2]
    worst = max(worst, np.max(np.abs(np.subtract(
        numeric, wilson(f=force, **case)))))
assert worst < 0.02
free_s, free_a, _ = cartesian_modes(TETRA, force)
assert 23.5 < free_a - free_s < 24.5
below_90 = cartesian_modes(np.radians(80), force)
assert below_90[1] < below_90[0]
heavy = cartesian_modes(TETRA, force, m_si=100 * M_SI)
assert abs(heavy[1] - heavy[0]) < 0.02 * split
assert abs(first_order - split) < 0.3
d_s, d_a = wilson(TETRA, force, m_h=M_D)

# Bond-bond constant at which the order of the two stretches reverses
cancel = (g_anti - g_sym) / (g_anti + g_sym)
before = cartesian_modes(TETRA, force, f_cross=0.9 * cancel * force)
after = cartesian_modes(TETRA, force, f_cross=1.1 * cancel * force)
assert before[1] > before[0] and after[1] < after[0]

# Bend of the free group, adjusted to a rough 900 cm^-1
NU_BEND = 900.0
k_free = brentq(lambda k: cartesian_modes(TETRA, force, k_bend=k)[2]
                - NU_BEND, 0.01 * force, 0.3 * force, xtol=1e-5)
bend_s, bend_a, _ = cartesian_modes(TETRA, force, k_bend=k_free)
g_sb = -np.sqrt(2) * np.sin(TETRA) / M_SI
g_block = np.array([[g_sym, g_sb], [g_sb, 2 * g_anti]])
roots = np.linalg.eigvals(g_block @ np.diag([force, k_free])).real
assert abs(TO_CM * np.sqrt(max(roots)) - bend_s) < 0.02
assert bend_s > free_s and abs(bend_a - free_a) < 0.02

# Group held by two back bonds and all six bends at the Si atom
K_BACK = 130.0
k_held = brentq(lambda k: cartesian_modes(
    TETRA, force, k_bend=k, k_back=K_BACK)[2] - NU_BEND,
    0.005 * force, 0.3 * force, xtol=1e-5)
held_s, held_a, _ = cartesian_modes(TETRA, force, k_bend=k_held,
                                    k_back=K_BACK)


def quantum_fundamentals(omega, anharm):
    """Two oscillators coupled through momenta; anharm=0 is harmonic."""
    h, n = 0.2, 8
    q = np.arange(-7, 12 + h / 2, h)
    diff = np.subtract.outer(np.arange(len(q)), np.arange(len(q)))
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    p_squared = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / h**2
    deriv = np.where(diff == 0, 0.0, sign / safe) / h
    if anharm:
        beta = np.sqrt(2 * anharm / omega)
        pot = omega**2 / (4 * anharm) * (1 - np.exp(-beta * q))**2
    else:
        pot = 0.5 * omega * q**2
    e, v = np.linalg.eigh(0.5 * omega * p_squared + np.diag(pot))
    e, v = e[:n], v[:, :n]
    d = v.T @ deriv @ v
    ham = (np.kron(np.diag(e), np.eye(n)) + np.kron(np.eye(n), np.diag(e))
           - omega * g_off / g_diag * np.kron(d, d))
    level, state = np.linalg.eigh(ham)
    assert state[n, 1] * state[1, 1] > 0   # lower one is symmetric
    return level[1] - level[0], level[2] - level[0]


ANHARM = 35.0
local = TO_CM * np.sqrt(force * g_diag)
q_s, q_a = quantum_fundamentals(local, 0.0)
assert abs(q_s - free_s) < 0.05 and abs(q_a - free_a) < 0.05
morse_s, morse_a = quantum_fundamentals(local + 2 * ANHARM, ANHARM)

# Bond-bond constant of SiH4 from frozen-core MP2 energies
DIRS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**0.5


def silane_energy(lengths, basis):
    atoms = [("Si", (0, 0, 0))]
    atoms += [("H", tuple(r * e)) for r, e in zip(lengths, DIRS)]
    mol = gto.M(atom=atoms, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-7
    mf.kernel()
    assert mf.converged
    return mp.MP2(mf, frozen=5).run().e_tot


def silane_constants(basis, check_breathing):
    trial = np.array([1.46, 1.48, 1.50])
    fit = np.polyfit(trial - 1.48,
                     [silane_energy([r] * 4, basis) for r in trial], 2)
    r_eq = 1.48 - fit[1] / (2 * fit[0])
    h = 0.03

    def e(*shift):
        return silane_energy(r_eq + h * np.array(shift), basis)

    e0 = e(0, 0, 0, 0)
    f = (e(1, 0, 0, 0) - 2 * e0 + e(-1, 0, 0, 0)) / h**2
    cross = (e(1, 1, 0, 0) - 2 * e(1, -1, 0, 0)
             + e(-1, -1, 0, 0)) / (4 * h**2)
    if check_breathing:
        breathing = (e(1, 1, 1, 1) - 2 * e0 + e(-1, -1, -1, -1)) / h**2
        assert abs(breathing / (4 * (f + 3 * cross)) - 1) < 5e-3
    unit = const.value("Hartree energy") / const.angstrom**2
    return r_eq, f * unit, cross * unit


small = silane_constants("def2-svp", True)
large = silane_constants("def2-tzvp", False)
ratio_small, ratio_large = small[2] / small[1], large[2] / large[1]
assert abs(ratio_large - ratio_small) < 0.005
c_s, c_a = wilson(TETRA, force, f_cross=ratio_large * force)
c_s2, c_a2 = wilson(TETRA, force, f_cross=ratio_small * force)

one_degree = np.radians(1)
plus = wilson(TETRA + one_degree, force)
minus = wilson(TETRA - one_degree, force)
slope = ((plus[1] - plus[0]) - (minus[1] - minus[0])) / 2
cm_to_mev = const.h * const.c * 100 / const.e * 1000
hot = np.exp(-const.h * const.c * 100 * NU_REF / (const.k * 300))


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("H mass", M_H, "u", 5)
show("D mass", M_D, "u", 5)
show("Si mean mass", M_SI, "u", 3)
show("tetrahedral angle", np.degrees(TETRA), "degrees", 2)
show("G diagonal", g_diag, "1/u", 5)
show("G off-diagonal", g_off, "1/u", 5)
show("G symmetric", g_sym, "1/u", 5)
show("G antisymmetric", g_anti, "1/u", 5)
show("force constant f", force, "N/m", 1)
show("symmetric stretch", nu_s, "cm^-1", 2)
show("antisymmetric stretch", nu_a, "cm^-1", 2)
show("splitting, G matrix", split, "cm^-1", 2)
show("splitting, G matrix", split * cm_to_mev, "meV", 2)
show("splitting, first-order formula", first_order, "cm^-1", 2)
show("splitting, Cartesian Hessian", free_a - free_s, "cm^-1", 2)
show("splitting, harmonic quantum model", q_a - q_s, "cm^-1", 2)
print(f"largest formula-Hessian difference: {worst:.1e} cm^-1")
show("splitting at 80 degrees", below_90[1] - below_90[0], "cm^-1", 2)
show("splitting, Si 100 times heavier", heavy[1] - heavy[0], "cm^-1", 2)
show("SiD2 symmetric stretch", d_s, "cm^-1", 1)
show("SiD2 antisymmetric stretch", d_a, "cm^-1", 1)
show("SiD2 splitting", d_a - d_s, "cm^-1", 2)
show("change of splitting per degree", slope, "cm^-1", 2)
show("bend wavenumber, rough input", NU_BEND, "cm^-1", 0)
show("bend constant, free group", k_free, "N/m", 2)
show("G stretch-bend", g_sb, "1/u", 5)
show("rise of symmetric stretch by bend", bend_s - free_s, "cm^-1", 2)
show("splitting with bend", bend_a - bend_s, "cm^-1", 2)
show("back-bond constant, rough input", K_BACK, "N/m", 0)
show("bend constant, held group", k_held, "N/m", 2)
show("symmetric stretch, held group", held_s, "cm^-1", 2)
show("antisymmetric stretch, held group", held_a, "cm^-1", 2)
show("splitting, held group", held_a - held_s, "cm^-1", 2)
show("Morse anharmonicity, rough input", ANHARM, "cm^-1", 0)
show("Morse symmetric fundamental", morse_s, "cm^-1", 2)
show("Morse antisymmetric fundamental", morse_a, "cm^-1", 2)
show("Morse splitting", morse_a - morse_s, "cm^-1", 2)
print(f"excited-state Boltzmann factor at 300 K: {hot:.1e}")
show("f'/f that cancels the splitting", 100 * cancel, "percent", 3)
for name, res in (("def2-SVP", small), ("def2-TZVP", large)):
    show(f"SiH4 MP2/{name} bond length", res[0], "angstrom", 4)
    show(f"SiH4 MP2/{name} f", res[1], "N/m", 1)
    show(f"SiH4 MP2/{name} f'", res[2], "N/m", 2)
    show(f"SiH4 MP2/{name} f'/f", 100 * res[2] / res[1], "percent", 2)
show("basis shift of f'/f", 100 * (ratio_large - ratio_small),
     "percentage points", 2)
show("splitting with def2-SVP f'/f", c_a2 - c_s2, "cm^-1", 1)
show("splitting with def2-TZVP f'/f", c_a - c_s, "cm^-1", 1)
show("basis shift of that splitting", (c_a - c_s) - (c_a2 - c_s2),
     "cm^-1", 1)
print("every check passed")
```

Running it gives:

```
H mass: 1.00783 u
D mass: 2.01410 u
Si mean mass: 28.085 u
tetrahedral angle: 109.47 degrees
G diagonal: 1.02784 1/u
G off-diagonal: -0.01187 1/u
G symmetric: 1.01597 1/u
G antisymmetric: 1.03971 1/u
force constant f: 255.7 N/m
symmetric stretch: 2100.00 cm^-1
antisymmetric stretch: 2124.39 cm^-1
splitting, G matrix: 24.39 cm^-1
splitting, G matrix: 3.02 meV
splitting, first-order formula: 24.25 cm^-1
splitting, Cartesian Hessian: 24.39 cm^-1
splitting, harmonic quantum model: 24.39 cm^-1
largest formula-Hessian difference: 4.3e-05 cm^-1
splitting at 80 degrees: -12.71 cm^-1
splitting, Si 100 times heavier: 0.25 cm^-1
SiD2 symmetric stretch: 1502.7 cm^-1
SiD2 antisymmetric stretch: 1536.6 cm^-1
SiD2 splitting: 33.90 cm^-1
change of splitting per degree: 1.20 cm^-1
bend wavenumber, rough input: 900 cm^-1
bend constant, free group: 22.98 N/m
G stretch-bend: -0.04747 1/u
rise of symmetric stretch by bend: 0.25 cm^-1
splitting with bend: 24.14 cm^-1
back-bond constant, rough input: 130 N/m
bend constant, held group: 16.64 N/m
symmetric stretch, held group: 2100.64 cm^-1
antisymmetric stretch, held group: 2124.90 cm^-1
splitting, held group: 24.25 cm^-1
Morse anharmonicity, rough input: 35 cm^-1
Morse symmetric fundamental: 2100.20 cm^-1
Morse antisymmetric fundamental: 2124.19 cm^-1
Morse splitting: 23.99 cm^-1
excited-state Boltzmann factor at 300 K: 4.2e-05
f'/f that cancels the splitting: 1.155 percent
SiH4 MP2/def2-SVP bond length: 1.4810 angstrom
SiH4 MP2/def2-SVP f: 310.7 N/m
SiH4 MP2/def2-SVP f': 3.19 N/m
SiH4 MP2/def2-SVP f'/f: 1.03 percent
SiH4 MP2/def2-TZVP bond length: 1.4770 angstrom
SiH4 MP2/def2-TZVP f: 306.3 N/m
SiH4 MP2/def2-TZVP f': 2.92 N/m
SiH4 MP2/def2-TZVP f'/f: 0.96 percent
basis shift of f'/f: -0.07 percentage points
splitting with def2-SVP f'/f: 2.7 cm^-1
splitting with def2-TZVP f'/f: 4.2 cm^-1
basis shift of that splitting: 1.5 cm^-1
every check passed
```
